**Borel law of avalanche sizes: simulation, series solution and device estimates**

The program tests the law \(P(N=n)=e^{-\mu n}(\mu n)^{n-1}/n!\) for the total number \(N\) of pairs from one primary pair, where \(\mu\) is the integral of the common ionization coefficient over the depletion layer. It asserts that carrier-by-carrier simulations in a non-uniform field, with 40,000 primaries at each of three birth places, agree with this law; the chi-square p-values are 0.98, 0.87 and 0.77. A power-series solution of the generating-function equation is asserted to reproduce the probabilities, the mean \(M=1/(1-\mu)\), the variance, the cutoff tail and the runaway probability. At \(\mu=1\) the series gives \(P(N>1500)=0.020597\), against 0.020601 from the asymptotic law. With the hole coefficient twice the electron coefficient, the program asserts that the Borel law fails while the critical exponent stays near \(-3/2\); the printed slope is \(-1.5004\). For the model junction the output gives a breakdown voltage of 1474 V and, at 95 % of it, a mean of 5.39 pairs. It also sizes dead space, space charge, a hotter lattice and interband tunnelling, the last at about \(3\times10^{-10}\) A/cm² at breakdown.

## Verification by program

```python
# RESULT UNDER TEST
# Electrons drift to +x, holes to -x, through a layer 0 < x < W. Both ionize
# with the same local coefficient alpha(x). With mu = integral of alpha over
# the layer, the total number N of pairs (primary included) from one pair is
#     P(N=n) = exp(-mu n) (mu n)^(n-1) / n!          (Borel law)
# for every birth place, and P(N=n) -> n^(-3/2)/sqrt(2 pi) at mu = 1.
# Symbols: M mean of N, F = <N^2>/<N>^2, n_c cutoff of the power law,
# k = hole coefficient / electron coefficient (k = 1 in the theorem).
# Device lengths are in cm and fields in V/cm unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln
from scipy.stats import chisquare

rng = np.random.default_rng(12345)

# ---------- model device: round parameters ----------
doping = 2.0e16            # cm^-3
rel_permittivity = 10.0
a_coef = 4.0e6             # cm^-1
b_coef = 2.0e7             # V/cm
gap_eV = 3.4
threshold_eV = 1.5 * gap_eV
mass_e, mass_h = 0.2, 1.0  # in electron masses
drift_speed = 1.0e7        # cm/s
diffusivity = 10.0         # cm^2/s
device_area = 1.0e-4       # cm^2
q = const.e
eps = rel_permittivity * const.epsilon_0 / 100.0    # F/cm
width_per_field = eps / (q * doping)                # W = this * peak field


def alpha_of_field(field, b=b_coef):
    return a_coef * np.exp(-b / field)


def ionization_integral(peak, b=b_coef):
    value = quad(lambda f: alpha_of_field(f, b), peak / 50, peak,
                 epsabs=0, epsrel=1e-10, limit=200)[0]
    return width_per_field * value


def peak_field_for(target, b=b_coef):
    return brentq(lambda f: ionization_integral(f, b) - target, 1e6, 8e6)


def voltage(peak):
    return 0.5 * width_per_field * peak**2


def borel(n, mu):
    n = np.asarray(n, dtype=float)
    return np.exp(-mu * n + (n - 1) * np.log(mu * n) - gammaln(n + 1))


# ---------- integral equation for the generating function ----------
def sweep_kernel(electron_integral, k, cells):
    """Mean ionizations in cell j by a pair born in cell i."""
    ones = np.ones((cells, cells))
    shape = np.triu(ones, 1) + k * np.tril(ones, -1)
    shape += 0.5 * (1 + k) * np.eye(cells)
    return shape * electron_integral / cells


def pair_number_series(kernel, n_max):
    """Row n-1 holds P(N=n) for each birth cell, from G = s exp(K(G-1))."""
    e = np.zeros((n_max, len(kernel)))
    weighted = np.zeros_like(e)
    e[0] = np.exp(-kernel.sum(axis=1))
    for n in range(1, n_max):
        weighted[n] = n * (kernel @ e[n - 1])
        e[n] = (weighted[1:n + 1] * e[n - 1::-1]).sum(axis=0) / n
    return e


def at_left_edge(values):
    return 1.5 * values[..., 0] - 0.5 * values[..., 1]


def edge_moments(kernel):
    """Mean and F at x = 0 from the derivatives of G at s = 1."""
    system = np.eye(len(kernel)) - kernel
    mean = np.linalg.solve(system, np.ones(len(kernel)))
    sons = mean - 1
    factorial2 = np.linalg.solve(system, 2 * sons + sons**2)
    m1 = at_left_edge(mean)
    return m1, at_left_edge(factorial2 + mean) / m1**2


# ---------- breakdown and operating point ----------
E_br = peak_field_for(1.0)
V_br = voltage(E_br)
W_br = width_per_field * E_br
V_op = 0.95 * V_br
E_op = E_br * np.sqrt(0.95)
W_op = width_per_field * E_op
mu = ionization_integral(E_op)


def alpha_at(x):
    return alpha_of_field(E_op * (1 - x / W_op))


mu_from_position = quad(alpha_at, 0, 0.98 * W_op, epsabs=0, epsrel=1e-10)[0]
assert abs(mu_from_position / mu - 1) < 1e-7
M = 1 / (1 - mu)
n_cut = 1 / (mu - 1 - np.log(mu))


# ---------- simulation, carrier by carrier, in real space ----------
def simulate(birth, primaries, dead=0.0):
    """Exponential trial flights; a trial ionizes with alpha(x)/alpha(0)."""
    top = alpha_of_field(E_op)
    counts = np.ones(primaries, dtype=int)
    owner = np.tile(np.arange(primaries), 2)
    way = np.repeat([1.0, -1.0], primaries)
    pos = birth + way * dead
    while len(pos):
        pos = pos + way * rng.exponential(1 / top, len(pos))
        inside = (pos > 0) & (pos < W_op)
        pos, way, owner = pos[inside], way[inside], owner[inside]
        hit = rng.random(len(pos)) < alpha_at(pos) / top
        site, parent = pos[hit], owner[hit]
        np.add.at(counts, parent, 1)
        pos = np.concatenate([pos + way * dead * hit,
                              site + dead, site - dead])
        way = np.concatenate([way, np.ones(len(site)), -np.ones(len(site))])
        owner = np.concatenate([owner, parent, parent])
    return counts


primaries = 40000
bins = np.arange(1, 13)
expected = borel(bins, mu)
expected = np.append(expected, 1 - expected.sum()) * primaries
sim_rows = []
for fraction in (0.0, 0.1, 0.9):
    sample = simulate(fraction * W_op, primaries)
    seen = np.array([(sample == n).sum() for n in bins])
    seen = np.append(seen, primaries - seen.sum())
    p_value = chisquare(seen, expected).pvalue
    assert p_value > 1e-4          # statistical test with a fixed seed
    error = sample.std() / np.sqrt(primaries)
    assert abs(sample.mean() - M) < 5 * error
    sim_rows.append((fraction, seen[0] / primaries, sample.mean(),
                     error, p_value))

# ---------- series solution against the closed formulas ----------
n_max = 1500
n_all = np.arange(1, n_max + 1)
sub = pair_number_series(sweep_kernel(mu, 1.0, 4), n_max)[:, 1]
assert np.allclose(sub, borel(n_all, mu), rtol=1e-8, atol=0)
mean_sum = (n_all * sub).sum()
var_sum = (n_all**2 * sub).sum() - mean_sum**2
assert abs(sub.sum() - 1) < 1e-8
assert abs(mean_sum / M - 1) < 1e-6
assert abs(var_sum / (mu / (1 - mu)**3) - 1) < 1e-5
F_equal = (n_all**2 * sub).sum() / mean_sum**2
assert abs(F_equal / M - 1) < 1e-5
n_test = 800
tail = n_test**-1.5 * np.exp(-n_test / n_cut) / (mu * np.sqrt(2 * np.pi))
assert abs(sub[n_test - 1] / tail - 1) < 2e-4   # Stirling error 1/(12 n)

crit = pair_number_series(sweep_kernel(1.0, 1.0, 4), n_max)[:, 1]
scaled = crit * n_all**1.5 * np.sqrt(2 * np.pi)
assert abs(scaled[-1] - (1 - 1 / (12 * n_max))) < 1e-6
survival = 1 - crit.sum()
survival_law = np.sqrt(2 / (np.pi * n_max))
assert abs(survival / survival_law - 1) < 1e-3  # next order is 1/n

mu_over = 1.2
over = pair_number_series(sweep_kernel(mu_over, 1.0, 4), n_max)[:, 1]
q_root = brentq(lambda z: z - np.exp(mu_over * (z - 1)), 0.0, 0.95)
assert abs(over.sum() - q_root) < 1e-8

# ---------- unequal coefficients, k = 2 ----------
k = 2.0
T_same_gain = np.log(2 - 1 / M)     # gives mean M for a pair born at x = 0
kernel2 = sweep_kernel(T_same_gain, k, 100)
M2, F2 = edge_moments(kernel2)
F2_coarse = edge_moments(sweep_kernel(T_same_gain, k, 50))[1]
assert abs(M2 / M - 1) < 2e-3       # second-order cell error
uneq = at_left_edge(pair_number_series(kernel2, n_max))
F2_sum = (n_all**2 * uneq).sum() / (n_all * uneq).sum()**2
assert abs(F2_sum / F2 - 1) < 2e-3
distance = 0.5 * np.abs(uneq - sub).sum()
assert distance > 0.05              # the Borel law fails here
kernel_c = sweep_kernel(np.log(2), k, 100)
assert abs(np.abs(np.linalg.eigvals(kernel_c)).max() - 1) < 1e-3
crit2 = at_left_edge(pair_number_series(kernel_c, n_max))
slope2 = np.log(crit2[-1] / crit2[599]) / np.log(n_max / 600)
assert abs(slope2 + 1.5) < 0.01     # the power survives
V_br_k2 = voltage(peak_field_for(np.log(2)))

# ---------- other neglected effects ----------
dead_length = threshold_eV / E_op   # cm
dead_sample = simulate(0.1 * W_op, 80000, dead_length)
dead_mean = dead_sample.mean()
dead_error = dead_sample.std() / np.sqrt(len(dead_sample))
assert dead_mean < M

transit = W_br / drift_speed
spot_area = np.pi * 4 * diffusivity * transit
mu_loss = alpha_of_field(E_br) / (doping * spot_area)
n_space_charge = 1 / mu_loss

m_red = mass_e * mass_h / (mass_e + mass_h) * const.m_e
gap = gap_eV * q


def tunnel_exponent(field_SI):
    return (np.pi * np.sqrt(m_red) * gap**1.5
            / (2 * const.hbar * q * field_SI))


def tunnel_rate(field_SI):          # pairs per m^3 and s
    S = tunnel_exponent(field_SI)
    return (q * field_SI * m_red * gap * np.exp(-S)
            / (4 * np.pi**2 * const.hbar**3 * S))


E_SI = E_br * 100
action = quad(lambda z: np.sqrt(m_red * gap * (1 - z * z)) / const.hbar
              * gap / (q * E_SI) / 1.0, -1, 1, epsabs=0, epsrel=1e-8)[0]
assert abs(action / tunnel_exponent(E_SI) - 1) < 1e-6
pairs_cm2 = width_per_field * 1e-6 * quad(
    lambda f: tunnel_rate(f * 100), E_br / 3, E_br,
    epsabs=0, epsrel=1e-8)[0]       # pairs per cm^2 and s
J_tunnel = q * pairs_cm2
V_br_hot = voltage(peak_field_for(1.0, 1.02 * b_coef))

# ---------- printed numbers ----------
print(f"doping {doping:.1e} cm^-3; relative permittivity {rel_permittivity}")
print(f"a = {a_coef:.1e} cm^-1; b = {b_coef/1e6:.1f} MV/cm")
print(f"breakdown: peak field {E_br/1e6:.4f} MV/cm")
print(f"breakdown: width {W_br*1e4:.3f} um; voltage {V_br:.1f} V")
print(f"operation at 95 %: voltage {V_op:.1f} V")
print(f"operation: peak field {E_op/1e6:.4f} MV/cm; width {W_op*1e4:.3f} um")
print(f"operation: alpha at peak {alpha_of_field(E_op):.1f} cm^-1")
print(f"operation: mu = {mu:.5f}; M = {M:.4f}; F = {F_equal:.4f}")
print(f"operation: standard deviation of N = {np.sqrt(var_sum):.3f}")
print(f"operation: cutoff n_c = {n_cut:.2f} pairs")
for n in (1, 2, 10, 100):
    print(f"P(N={n}): operation {borel(n, mu):.4e}; "
          f"breakdown {borel(n, 1.0):.4e}")
print(f"P(N>100): operation {1-sub[:100].sum():.4e}; "
      f"breakdown {1-crit[:100].sum():.4e}")
print(f"simulation: {primaries} primaries per birth place")
for f, p1, mean, err, pv in sim_rows:
    print(f"birth x/W={f:.1f}: P(1)={p1:.4f}; mean={mean:.3f}"
          f" +- {err:.3f}; chi2 p={pv:.3f}")
print(f"critical n^1.5 P sqrt(2pi): n=10 {scaled[9]:.6f}; "
      f"n=100 {scaled[99]:.6f}; n={n_max} {scaled[-1]:.6f}")
print(f"critical P(N>{n_max}): series {survival:.6f}; law {survival_law:.6f}")
print(f"mu = {mu_over}: finite probability {q_root:.6f}; "
      f"runaway {1-q_root:.6f}")
print(f"k=2: breakdown voltage {V_br_k2:.1f} V; shift {V_br_k2-V_br:.1f} V")
print(f"k=2, same M, birth x=0: electron integral {T_same_gain:.5f}")
print(f"k=2, same M: P(1) = {uneq[0]:.4f}; F = {F2:.3f}")
print(f"k=2: F shift from 50 to 100 cells {F2-F2_coarse:.5f}")
print(f"k=2: total variation distance from Borel {distance:.4f}")
print(f"k=2 at breakdown: log slope, n=600 to {n_max}: {slope2:.5f}")
print(f"dead space: threshold {threshold_eV:.2f} eV; "
      f"length {dead_length*1e7:.2f} nm")
print(f"dead space: mean N {dead_mean:.3f} +- {dead_error:.3f}, x/W=0.1")
print(f"space charge inputs: speed {drift_speed:.1e} cm/s; "
      f"diffusivity {diffusivity:.1f} cm^2/s")
print(f"transit time {transit*1e12:.1f} ps; spot area {spot_area*1e8:.3f} um^2")
print(f"space charge: upper estimate of mu loss per carrier {mu_loss:.3e}")
print(f"space charge: inverse of that loss (carriers present at once, not a cutoff in n) = {n_space_charge:.1e}")
print(f"tunnelling inputs: gap {gap_eV} eV; masses {mass_e}, {mass_h} m_e")
print(f"tunnelling exponent at breakdown {tunnel_exponent(E_SI):.2f}")
print(f"tunnelling current density {J_tunnel:.2e} A/cm^2")
print(f"tunnelled pairs per transit in {device_area:.0e} cm^2: "
      f"{pairs_cm2*device_area*transit:.2e}")
print(f"b raised 2 %: breakdown voltage shift {V_br_hot-V_br:.1f} V")
print("success")
```

Output:

```
doping 2.0e+16 cm^-3; relative permittivity 10.0
a = 4.0e+06 cm^-1; b = 20.0 MV/cm
breakdown: peak field 3.2664 MV/cm
breakdown: width 9.026 um; voltage 1474.1 V
operation at 95 %: voltage 1400.4 V
operation: peak field 3.1837 MV/cm; width 8.797 um
operation: alpha at peak 7479.1 cm^-1
operation: mu = 0.81461; M = 5.3939; F = 5.3939
operation: standard deviation of N = 11.307
operation: cutoff n_c = 50.87 pairs
P(N=1): operation 4.4281e-01; breakdown 3.6788e-01
P(N=2): operation 1.5973e-01; breakdown 1.3534e-01
P(N=10): operation 1.2618e-02; breakdown 1.2511e-02
P(N=100): operation 6.8536e-05; breakdown 3.9861e-04
P(N>100): operation 2.1474e-03; breakdown 7.9567e-02
simulation: 40000 primaries per birth place
birth x/W=0.0: P(1)=0.4425; mean=5.463 +- 0.058; chi2 p=0.978
birth x/W=0.1: P(1)=0.4409; mean=5.383 +- 0.056; chi2 p=0.874
birth x/W=0.9: P(1)=0.4424; mean=5.387 +- 0.056; chi2 p=0.766
critical n^1.5 P sqrt(2pi): n=10 0.991704; n=100 0.999167; n=1500 0.999944
critical P(N>1500): series 0.020597; law 0.020601
mu = 1.2: finite probability 0.686302; runaway 0.313698
k=2: breakdown voltage 1345.9 V; shift -128.2 V
k=2, same M, birth x=0: electron integral 0.59587
k=2, same M: P(1) = 0.5511; F = 8.973
k=2: F shift from 50 to 100 cells -0.00081
k=2: total variation distance from Borel 0.1134
k=2 at breakdown: log slope, n=600 to 1500: -1.50041
dead space: threshold 5.10 eV; length 16.02 nm
dead space: mean N 4.928 +- 0.034, x/W=0.1
space charge inputs: speed 1.0e+07 cm/s; diffusivity 10.0 cm^2/s
transit time 90.3 ps; spot area 1.134 um^2
space charge: upper estimate of mu loss per carrier 3.865e-05
space charge: inverse of that loss (carriers present at once, not a cutoff in n) = 2.6e+04
tunnelling inputs: gap 3.4 eV; masses 0.2, 1.0 m_e
tunnelling exponent at breakdown 44.59
tunnelling current density 2.70e-10 A/cm^2
tunnelled pairs per transit in 1e-04 cm^2: 1.52e-05
b raised 2 %: breakdown voltage shift 51.9 V
success
```
